# Multiphonon Capture Line Shapes: Separating Phonon Broadening from Time-Window Artefacts

**One mode at zero temperature**

Let a defect have one vibrational mode of energy $\varepsilon$, and let capture of an electron displace its equilibrium position without changing its frequency. From the vibrational ground state, the probability of creating $m$ phonons is a Poisson weight with mean $S$, the Huang–Rhys factor. The density of energy $E$ given to phonons is

$$L(E)=e^{-S}\sum_{m\ge0}\frac{S^m}{m!}\,\delta(E-m\varepsilon),\qquad G(t)=\int L(E)e^{iEt/\hbar}dE=e^{S(e^{i\varepsilon t/\hbar}-1)} .$$

The naive scheme multiplies $G$ by a decaying window and transforms back. With $e^{-\eta^2t^2/2\hbar^2}$, every delta function becomes a Gaussian of rms width $\eta$. With a cut at $|t|=T$, it becomes $\sin[(E-m\varepsilon)T/\hbar]/[\pi(E-m\varepsilon)]$, whose height $T/\pi\hbar$ grows without limit as $T$ grows. All the width is numerical, and there is no smooth function to converge to.

Now spread the mode over a Gaussian band of rms width $w$. The factor $e^{i\varepsilon t/\hbar}$ in the exponent is replaced by its band average $\chi(t)=e^{i\varepsilon t/\hbar-w^2t^2/2\hbar^2}$. Expanding $e^{S\chi}$ and applying the Gaussian window gives

$$e^{-\eta^2t^2/2\hbar^2}G(t)=e^{-S}\sum_m\frac{S^m}{m!}\,e^{im\varepsilon t/\hbar}\,e^{-(mw^2+\eta^2)t^2/2\hbar^2}.$$

The $m$-phonon peak has variance $mw^2+\eta^2$. Physical broadening enters once per phonon, window broadening once per line. The first stays when $\eta\to0$. The peak $m=0$ stays a delta function and needs separate treatment.

**The thermal multimode generating function**

The capture rate in the Condon approximation, with electronic matrix element $V$, is

$$k=\frac{2\pi}{\hbar}|V|^2L(E),\qquad L(E)=\sum_{i,f}p_i|\langle f|i\rangle|^2\delta(E+e_i-e_f).$$

Here $E$ is the electron energy above the relaxed trap level, $p_i$ is the thermal weight of the initial vibrational state, and $e_i,e_f$ are vibrational energies without zero-point terms. Therefore $G(t)=\langle e^{iH_ft/\hbar}e^{-iH_it/\hbar}\rangle$, averaged over the initial thermal state.

For one mode take $H_i=\varepsilon a^\dagger a$ and $H_f=\varepsilon(a^\dagger+g)(a+g)$ with $g=\sqrt S$. The displacement operator $D(\alpha)=e^{\alpha a^\dagger-\alpha^*a}$ obeys $D^\dagger(g)aD(g)=a+g$, so $H_f=D^\dagger(g)H_iD(g)$. With $\theta=\varepsilon t/\hbar$ and $z=e^{i\theta}$, evolution under $H_i$ turns $a^\dagger$ into $za^\dagger$, and

$$e^{iH_ft/\hbar}e^{-iH_it/\hbar}=D(-g)D(gz)=e^{\frac12(-g^2z^*+g^2z)}D[g(z-1)]=e^{iS\sin\theta}D[g(z-1)].$$

The exponent of $D(\beta)$ is linear in $a,a^\dagger$, and the thermal state is Gaussian, so $\langle D(\beta)\rangle=e^{-|\beta|^2(n+1/2)}$ with $n=1/(e^{\varepsilon/k_BT}-1)$. Since $|z-1|^2=2(1-\cos\theta)$,

$$\ln G=iS\sin\theta-S(2n+1)(1-\cos\theta)=S[(n+1)(e^{i\theta}-1)+n(e^{-i\theta}-1)].$$

The second form follows because the real parts add to $2n+1$ and the imaginary parts subtract to 1. Independent modes multiply:

$$G(t)=\exp\sum_jS_j\left[(n_j+1)(e^{i\varepsilon_jt/\hbar}-1)+n_j(e^{-i\varepsilon_jt/\hbar}-1)\right].$$

This was tested against a trace over a diagonalized two-mode Hamiltonian (50 and 135 meV, $S=1.2$ and 0.5, 300 K) at four times up to 140 fs. The largest difference was $2\times10^{-10}$, on a function of modulus at most one.

**What to transform**

For continuous bands the oscillating terms in the exponent dephase at long times, leaving $G(\infty)=\exp[-\sum_jS_j(2n_j+1)]$. This constant is the weight of the zero-phonon line $\delta(E)$. Remove it and transform $R=G-G(\infty)$. Because $G(-t)=G^*(t)$, for $E\neq0$

$$L(E)=\frac1{\pi\hbar}\,\mathrm{Re}\int_0^\infty R(t)e^{-iEt/\hbar}dt .$$

In the weak-coupling limit $\sum_jS_j(2n_j+1)\ll1$, $G(\infty)$ is close to one, and leaving it in would put the ringing term $G(\infty)\sin(ET/\hbar)/\pi E$ over the whole spectrum. At strong coupling its weight is exponentially small, but the subtraction costs nothing.

A band is stored as modes on a grid of spacing $h$. All phases return to one at $t=2\pi\hbar/h$, and $G$ before that time mirrors $G$ after zero. The representation is therefore useful only for $t<\pi\hbar/h$, which is 2068 fs for $h=1$ meV. Within that limit $R$ must already have decayed. Its slowest part, the one-phonon term of a band of width $w$, falls roughly as $e^{-w^2t^2/2\hbar^2}$; for $w=3$ meV, $\hbar/w$ is about 220 fs, so a 2000 fs record needs no damping.

**A reference without a Fourier transform**

With mode energies $jh$ and $z=e^{iht/\hbar}$, $G$ is the product of an emission factor $P(z)=\exp\sum_ja_j(z^j-1)$, $a_j=S_j(n_j+1)$, and an absorption factor with $b_j=S_jn_j$ and $z^{-1}$. Write $P=\sum_mp_mz^m$. Differentiation gives $zP'=(\sum_jja_jz^j)P$, and equal powers of $z$ give

$$p_0=e^{-\sum_ja_j},\qquad m\,p_m=\sum_{j\le m}j\,a_j\,p_{m-j}.$$

The absorption probabilities $q_m$ obey the same recursion with $b_j$, and $L(lh)=h^{-1}\sum_mp_{l+m}q_m$. All terms are positive, so nothing cancels even deep in the tail.

**The example**

An electron in a silicon inversion layer is captured by a trap 1 nm inside SiO$_2$ at 300 K and an oxide field of 3 MV/cm. Three bands at 50, 100 and 135 meV have $S=14,3,3$ and rms widths 3, 5, 5 meV. The relaxation energy is

$$E_R=14(0.050)+3(0.100)+3(0.135)=1.405\ \mathrm{eV}.$$

The lowest subband is placed 0.110 eV above the conduction-band edge at the interface. This is the level of a triangular well with half the surface field, the mean field of an inversion layer without depletion charge. It is a low estimate, because the field is strongest at the interface and the real potential rises faster there than in this well. A well with the full surface field gives 0.175 eV, an upper limit; the self-consistent level lies between the two. The oxide field lowers the trap by $e$ × 0.3 V/nm × 1 nm = 0.300 eV, and the chosen zero-field offset of the trap above the band edge is 0.300 eV. Hence $E_0=0.110+0.300-0.300=0.110$ eV.

The mean of $L$ is $E_R$, while capture takes place at $E_0$, far down the low-energy side. The reference gives $L(E_0)=2.13\times10^{-4}$ eV$^{-1}$ against a maximum of 1.10 eV$^{-1}$. An error invisible at the maximum can therefore dominate the rate. The undamped transform of $R$ agrees with the reference to $5\times10^{-12}$, relative, at all 51 energies from 0.085 to 0.135 eV.

The short-time expansion shows how delicate this tail is. To second order in $t$, $\ln G$ gives a Gaussian line with variance $\sum_jS_j\varepsilon_j^2(2n_j+1)$, here $(0.366\ \mathrm{eV})^2$. At $E_0$ this Gaussian is $2.1\times10^{-3}$ eV$^{-1}$, about ten times too large. Its high-temperature limit has variance $2E_Rk_BT$, since $2n_j+1\to2k_BT/\varepsilon_j$, and contains the classical barrier $(E_R-E_0)^2/4E_R=0.298$ eV. It gives $1.4\times10^{-5}$ eV$^{-1}$, about fifteen times too small.

**First fault: the time step**

Insert $G=\int L(E')e^{iE't/\hbar}dE'$ into the sampled transform. The sum $\sum_me^{i(E'-E)m\Delta t/\hbar}$ equals $P\sum_l\delta(E'-E-lP)$ with $P=2\pi\hbar/\Delta t$, and therefore

$$\frac{\Delta t}{2\pi\hbar}\sum_mG(m\Delta t)e^{-iEm\Delta t/\hbar}=\sum_lL(E+lP).$$

A step of 2.07 fs gives $P=2$ eV and folds the value of $L$ at 2.11 eV, where the line is still strong, onto $E_0$. The result is 0.177 eV$^{-1}$, too large by a factor of 830. The reference summed over its images reproduces this number, which was tested. The step must make $P$ exceed the full extent of the line, measured by the smallest $L$ wanted. The example uses $P=8$ eV, $\Delta t=0.517$ fs.

**Second fault: the cut**

If integration stops at $T$, the missing part obeys

$$|L_T(E)-L(E)|\le\frac1{\pi\hbar}\int_T^\infty|R(t)|dt .$$

Where the cut falls matters. The 50 meV mode rephases at $T_1=2\pi\hbar/\varepsilon_1=82.7$ fs and produces a recurrence of $G$. There the phase of $G$ advances at the rate $\sum_jS_j\varepsilon_j\cos(\varepsilon_jt/\hbar)/\hbar$, which is below $E_R/\hbar$ because the 135 meV band is out of phase, but still several times $E_0/\hbar$. Seen from $E_0$, the recurrence therefore oscillates with a period of a few femtoseconds. Its parts nearly cancel when the whole pulse is included, and do not when the cut falls inside it. For cuts within 10 % of $T_1$, $L_T(E_0)$ runs from $-2.6\times10^{-3}$ to $+2.4\times10^{-3}$ eV$^{-1}$, more than ten times the true value and of either sign.

A cut at $T_1/2$ behaves differently. There the 50 meV mode is in antiphase and suppresses $|G|$ by about $e^{-2S_1(2n_1+1)}<e^{-28}$. The cut is clean but removes every recurrence. What remains is the smooth envelope $L_{\rm env}(E_0)=2.03\times10^{-4}$ eV$^{-1}$.

This lies within 5 % of the full value, which does not mean that the phonon structure is weak. The modulus $A$ of the contribution from the first recurrence is 0.46 of the envelope. Its contribution to $L$ is $A\cos\varphi$, with a phase $\varphi$ that advances by about $2\pi$ per 50 meV, and $E_0$ happens to lie near a node. At other energies in the same phonon period the envelope can err by tens of per cent.

At $E_0$ the error stays below 1 % of $L$ for cuts beyond 170 fs, about $2T_1$. The bound, which ignores phases, guarantees this from 246 fs, about $3T_1$.

**Third fault: exponential damping**

The window $e^{-\gamma|t|/\hbar}$ convolves $L$ with a Lorentzian of half-width $\gamma$. Far from the line this adds

$$\Delta L(E)\approx\frac\gamma\pi\int\frac{L(E')}{(E-E')^2}dE'\approx\frac{\gamma}{\pi(E_R-E)^2}\left[1+\frac{3\sigma^2}{(E_R-E)^2}\right],$$

where the bracket comes from expanding about the mean with variance $\sigma^2$. For $\gamma=5$ meV and $\sigma=0.366$ eV this is $1.2\times10^{-3}$ eV$^{-1}$, already above the true tail. The computed damped line is $1.60\times10^{-3}$ eV$^{-1}$, or 7.5 times $L(E_0)$. A direct energy-space convolution with the periodically repeated Lorentzian agrees with it to better than $10^{-6}$, relative, so the excess is the wing and its images.

Calling $\gamma$ a lifetime width does not rescue this wing. The second derivative of $G$ at $t=0$ is $-\langle E^2\rangle/\hbar^2$; the cusp of $e^{-\gamma|t|/\hbar}$ makes the second moment infinite. A constant decay rate may describe a line near its centre, but at 1.3 eV from it the wing tests the decay law at times near 0.5 fs, where a constant rate would need its own justification.

Detailed balance reveals the fault without a reference. Define

$$K(s)=\ln\int L(E)e^{sE}dE=\sum_jS_j[(n_j+1)(e^{s\varepsilon_j}-1)+n_j(e^{-s\varepsilon_j}-1)].$$

With $\beta=1/k_BT$ and $n_j+1=n_je^{\beta\varepsilon_j}$, replacing $s$ by $-\beta-s$ interchanges the two exponential terms, so $K(-\beta-s)=K(s)$. Hence $L(-E)=e^{-\beta E}L(E)$. The ratio $L(-E_0)e^{\beta E_0}/L(E_0)$ is 1 for the undamped transform and 42 with the Lorentzian window. This form of the relation requires equal frequencies before and after capture.

**The repair: transform a tilted line**

Multiply $L$ by an exponential that brings its centre to the energy wanted:

$$L_s(E)=e^{sE-K(s)}L(E),\qquad \int L_s(E)e^{iEt/\hbar}dE=e^{K(s+it/\hbar)-K(s)}.$$

The mean of $L_s$ is $K'(s)$. Solve $K'(s)=E$, transform, and undo the tilt:

$$L(E)=\frac{e^{K(s)-sE}}{2\pi\hbar}\int e^{K(s+it/\hbar)-K(s)}e^{-iEt/\hbar}dt .$$

The zero-phonon constant is subtracted as before, now with weight $G(\infty)e^{-K(s)}$. A window applied here draws its wings from a line centred on the target. For $E_0$, $s=-17.1$ eV$^{-1}$, and the same 5 meV Lorentzian gives 0.97 of the correct value instead of 7.5. The agreement is helped by the node: the window still multiplies the first recurrence by roughly $e^{-\gamma T_1/\hbar}=0.53$, so it removes the wing error without preserving the structure.

Tilting also cures rounding. At $E=-1.0$ eV the line is $1.0\times10^{-17}$ eV$^{-1}$. Untilted summation of terms of order one is wrong there by 190 times the value; the tilted sum has a relative error of $5\times10^{-15}$.

Detailed balance is necessary but not sufficient. At $s=-\beta/2$ the tilted line is even in $E$, and convolution with any even kernel keeps it even. A window on that contour satisfies detailed balance while still blurring the phonon structure, so the window must also be varied.

**Gaussian damping and extrapolation**

If damping is used, a Gaussian window is safer than an exponential one, because its bias has a controlled expansion. It is no free substitute for a long record. If $R$ has not decayed at the end $T$ of the record, the window itself must be small there, which takes $\eta$ of about $4\hbar/T$, or 5 meV for a record of about 500 fs. In the example $R$ is already negligible by that time, so the window is not needed to end the record. Averaging $L(E-x)$ over a Gaussian $x$ with $\langle x^2\rangle=\eta^2$, $\langle x^4\rangle=3\eta^4$ gives

$$L_\eta=L+\frac{\eta^2}2L''+\frac{\eta^4}8L''''+\dots,\qquad \frac{4L_{\eta/2}-L_\eta}3=L-\frac{\eta^4}{32}L''''+\dots$$

In the combination the $\eta^2$ terms cancel as $4/4-1=0$, and the $\eta^4$ terms leave $(4/16-1)/(3\cdot8)=-1/32$. Over the 51 energies around $E_0$, the rms relative error is 7.2 % for $\eta=5$ meV, 1.9 % for 2.5 meV and 0.2 % for the combination. For $\eta=2$ meV the bias follows $\eta^2L''/2$ to within 3 % of its largest value in that range. The curvature term alone becomes a poor estimate of the bias when $\eta$ is comparable with $\varepsilon_1/2\pi\approx8$ meV, the length over which the phonon structure varies; the combination loses accuracy more gradually.

**Which width is physical?**

Both widths act on the recurrence at $T_1$, but by different laws. The window multiplies it by about

$$e^{-\eta^2T_1^2/2\hbar^2}=e^{-2\pi^2\eta^2/\varepsilon_1^2},$$

whatever the number of phonons. For $\eta=5$ meV this is 0.821; the computed factor is 0.820.

For the physical width use the tilted generating function. Its modulus at $T_1$ contains, from the first band, $\exp\sum_jc_j[\cos(\varepsilon_jT_1/\hbar)-1]$ with $c_j=S_j[(n_j+1)e^{s\varepsilon_j}+n_je^{-s\varepsilon_j}]$. At $\varepsilon_j=\varepsilon_1+\delta$ the cosine is $\cos(\delta T_1/\hbar)$, whose Gaussian average is $e^{-w_1^2T_1^2/2\hbar^2}$. Neglecting the variation of the thermal and tilt factors across the band,

$$\text{physical factor}\approx\exp\{N_1[e^{-w_1^2T_1^2/2\hbar^2}-1]\},\qquad N_1=\sum_{j\in1}c_j .$$

$N_1$ is the mean number of 50 meV phonons emitted plus absorbed, taken over the tilted line, here 12.5. It approximates the mean for a transition at exactly this energy. For small $w_1$ the factor becomes $e^{-N_1w_1^2T_1^2/2\hbar^2}$, equivalent to a window of width $\sqrt{N_1}w_1$. This is the thermal form of the variance $mw^2+\eta^2$ found at the start.

With all else fixed, doubling $w_1$ from 3 to 6 meV lowers the ratio of recurrence to envelope from 0.465 to 0.047. The attenuation exponent is $-\ln(0.0468/0.4648)\approx2.30$; the law gives 2.24. The separation is thus operational: hold the bands fixed, vary $\eta$, $T$ and $\Delta t$, and extrapolate the window away. The width that survives belongs to the model, and in this example its effect grows with temperature and, for $E>0$, with energy, as $N_1$ does. The simple law is an estimate for the deep tail; near the maximum of the line it understates the attenuation.

**Consequences for a device estimate**

With a round coupling $V=10$ µeV to one initial state, the capture time is

$$\tau=\frac{\hbar}{2\pi V^2L}=\frac{6.58\times10^{-16}\ \mathrm{eV\,s}}{2\pi(10^{-10}\ \mathrm{eV^2})(2.13\times10^{-4}\ \mathrm{eV^{-1}})}\approx4.9\ \mathrm{ms}.$$

The Lorentzian-damped line would give 0.66 ms. This error comes from the window; the periodic images of its wing supply only about 5 % of the damped value.

The field is 0.3 of a rough SiO$_2$ breakdown field of 10 MV/cm, and a relaxation energy above 1 eV is in the range used for strongly relaxing oxide defects. The 3 meV band width is an insecure input: it assumes a local resonance, and coupling to broad bands of the glass would largely remove the structure. Real inversion layers also break the assumption of one initial energy. Averaging $L$ over the occupied states of the lowest subband in each valley ladder, with energy-independent $V$, raises it by a factor 2.9. Using the full surface field in the well gives a factor 1.6; the smooth envelope alone would give 2.8, so this number depends on where the shifted energy falls within a phonon period. For a level anywhere between the two wells, $L$ ranges from about 0.67 of $L(E_0)$, near 0.121 eV, to about 2.7 times $L(E_0)$, near 0.151 eV, so the simple well alone leaves $L$ uncertain over a range of about a factor of four. A 5 % softening of the final modes at fixed displacement, which also lowers the relaxation energy, gives about 2.1 in a classical estimate, and operation at 400 K gives a factor 4.0. These are separate changes, each made with the others held fixed, and need not multiply. If $V$ denotes a coupling at the defect itself, $|V|^2$ must also carry the tunnelling probability through 1 nm of oxide, about $2\times10^{-5}$ here. The absolute time is therefore a model value. The numerical part of its error can be made negligible, and the numerical output below gives the figures for each window.

## Calculated quantities

```
Band energies (meV): [ 50. 100. 135.]  S: [14.  3.  3.]
Band rms widths (meV): [3. 5. 5.]  T = 300 K, kT = 25.85 meV
Oxide field 3.0 MV/cm, depth 1.0 nm, offset 0.30 eV
Subband energy 0.1099 eV; capture energy E0 (1 meV grid) 0.110 eV
Relaxation energy 1.405 eV; line mean 1.4050 eV, rms width 0.3656 eV
Time step 0.5170 fs, last time 1999.6 fs, energy period 8.0 eV
Mode-grid spacing 1.0 meV, usable time limit 2068 fs
Largest |G trace - G formula| 2.0e-10
Reference L(E0) 2.1299e-04 1/eV; maximum of L 1.1034 1/eV
Undamped Fourier line, max relative error near E0 5.3e-12
Detailed-balance ratio (1 if exact): undamped 1.00000000
Coarse step 2.068 fs (period 2 eV): L 1.7696e-01 1/eV, ratio 830.9
First recurrence T1 82.71 fs
Hard cut within 10% of T1: L from -2.560e-03 to 2.419e-03 1/eV
Hard cut at 41.36 fs: envelope 2.0332e-04 1/eV, ratio 0.9546
Cut for 1% error: actual 169.6 fs, guaranteed by bound 246.1 fs
Gaussian eta 2 meV: mismatch of curvature law 0.0287
Gaussian eta 5.0 meV: rms relative error 0.07152
Gaussian eta 2.5 meV: rms relative error 0.01905
Combined two widths: rms relative error 0.00197
Lorentzian gamma 5 meV: L 1.5982e-03 1/eV, ratio 7.50
Lorentzian detailed-balance ratio 41.6
Tilt s -17.061 1/eV; same gamma on tilted line: ratio 0.9700
Deep tail E -1.0 eV: reference L 9.9502e-18 1/eV
  tilted relative error 5.1e-15, untilted 1.9e+02
Recurrence/envelope: w1 = 3 meV 0.4648; w1 = 6 meV 0.0468
Window factor at eta 5 meV: computed 0.8198, law 0.8209
Participating 50 meV phonons N1 12.53
Physical attenuation exponent: computed 2.295, law 2.240
Coupling V 10 micro-eV: capture time 4.919 ms
  time from Lorentzian-damped line 0.655 ms
Neglected effects, as factors on L(E0) unless stated:
  sheet density 6.47e+12 1/cm2, Fermi level above subband 18.7 meV
  second ladder 75.8 meV higher, occupation share 0.290
  average over occupied states 2.92
  full surface field: energy shift 64.6 meV, factor 1.64
  5% softer final modes: barrier 0.2984 -> 0.2793 eV
  classical factor 2.09
  operation at 400 K 4.04
  tunnelling probability (in |V|^2, mass 0.4, barrier 2.84 eV) 1.81e-05
  oxide field / rough breakdown field of 10 MV/cm 0.30
```
